# Zero-energy lines and low-energy density of states of the diamond lattice: a program that tests the result

```python
# Result under test: for one s orbital per atom on the diamond lattice with
# nearest-neighbour hopping -t, the bands E = +-t|f(k)| touch at E = 0 exactly
# on the X-W lines, and near zero the density of states per atom and spin is
#     g(E) = 3/(4 pi^2) * |E|/t^2 * ln(8 t/|E|).
# Symbols: q = wave vector in units of 2 pi/a, lengths in units of a,
# energies in units of t, eps = |E|/t, eta = eps/4, t2 = second-neighbour
# hopping strength (amplitude -t2), f = sum of bond phases.
import itertools
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import least_squares

pi = math.pi
rng = np.random.default_rng(7)

# ---- geometry found by distance search, not typed in ----
cells = np.array([np.array(n) / 2 for n in itertools.product(range(-3, 4), repeat=3)
                  if sum(n) % 2 == 0])
to_other = cells + 0.25
bonds = to_other[np.isclose(np.linalg.norm(to_other, axis=1), math.sqrt(3) / 4)]
second = cells[np.isclose(np.linalg.norm(cells, axis=1), math.sqrt(0.5))]
assert len(bonds) == 4 and len(second) == 12
recip = np.array([n for n in itertools.product(range(-4, 5), repeat=3)
                  if n[0] % 2 == n[1] % 2 == n[2] % 2], float)


def phase_sum(q):
    return np.exp(2j * pi * (np.asarray(q) @ bonds.T)).sum(axis=-1)


def bands(q, t2=0.0):
    f = phase_sum(q)
    diag = -t2 * np.cos(2 * pi * (second @ np.asarray(q))).sum()
    return np.linalg.eigvalsh(np.array([[diag, -f], [-np.conj(f), diag]]))


# ---- product form of the phase sum ----
q_rand = rng.uniform(-2, 2, (200, 3))
ang = q_rand * pi / 2
product_form = 4 * (np.cos(ang).prod(axis=1) - 1j * np.sin(ang).prod(axis=1))
assert np.allclose(phase_sum(q_rand), product_form, atol=1e-12)

# ---- all X-W lines: W is a zone corner, both bands vanish on the line ----
t2_example = 0.1
n_lines, worst, worst_shift = 0, 0.0, 0.0
for i, j in itertools.permutations(range(3), 2):
    for si, sj in itertools.product((1, -1), repeat=2):
        X = np.zeros(3)
        X[i] = si
        W = X.copy()
        W[j] = sj / 2
        dist = np.linalg.norm(W - recip, axis=1)
        assert np.isclose(dist.min(), np.linalg.norm(W))
        assert np.isclose(dist, dist.min()).sum() == 4
        n_lines += 1
        for s in np.linspace(0, 1, 21):
            q = X + s * (W - X)
            worst = max(worst, abs(bands(q)).max())
            shifted = bands(q, t2_example)
            worst_shift = max(worst_shift, abs(shifted - 4 * t2_example).max())
assert worst < 1e-12 and worst_shift < 1e-12

# ---- converse: zeros found from random starts all lie on X-W lines ----
n_found, far = 0, 0.0
for start in rng.uniform(-1, 1, (60, 3)):
    sol = least_squares(lambda q: [phase_sum(q).real, phase_sum(q).imag], start,
                        xtol=1e-14, ftol=1e-14, gtol=1e-14)
    if abs(phase_sum(sol.x)) < 1e-10:
        n_found += 1
        red = sol.x - recip[np.argmin(np.linalg.norm(sol.x - recip, axis=1))]
        comp = np.sort(abs(red))
        far = max(far, abs(comp[2] - 1), comp[0], comp[1] - 0.5)
assert n_found >= 45 and far < 1e-4

# ---- transverse speeds (units t a, hbar = 1) at (1, 0, s) ----
speeds = []
step = 1e-4
for s in (0.0, 0.25, 0.5):
    v1 = bands([1 + step, 0, s])[1] / (2 * pi * step)
    v2 = bands([1, step, s])[1] / (2 * pi * step)
    assert abs(v1 - math.cos(pi * s / 2)) < 1e-6
    assert abs(v2 - math.sin(pi * s / 2)) < 1e-6
    speeds.append((s, v1, v2))
d = 0.01
assert abs(bands([1, d, d])[1] / (4 * (pi * d / 2) ** 2) - 1) < 1e-3

# ---- tube volume away from X: purely quadratic in energy, no logarithm ----
cut = pi / 8
tube_formula = -2 * pi * math.log(math.tan(cut))
tube_counts = []
for eps in (0.02, 0.1):
    eta = eps / 4
    m, nz = 121, 40
    grid = ((np.arange(m) + 0.5) / m * 2 - 1) * 3 * eta
    u, v = np.meshgrid(grid, grid, indexing="ij")
    length = pi / 2 - 2 * cut
    inside = 0
    for z in cut + (np.arange(nz) + 0.5) / nz * length:
        pts = np.stack([pi / 2 + u, v, np.full_like(u, z)], axis=-1) * 2 / pi
        inside += np.count_nonzero(abs(phase_sum(pts)) < eps)
    volume = inside * (6 * eta / m) ** 2 * length / nz
    tube_counts.append((eps, volume / eta**2))
    assert abs(volume / eta**2 / tube_formula - 1) < 0.01

# ---- box around X: the logarithm appears here ----
box = 0.2
box_rows = []
for eps in (0.02, 0.08):
    eta = eps / 4
    mx, my = 40, 300
    side = (np.arange(my) + 0.5) / my * box
    v, w = np.meshgrid(side, side, indexing="ij")
    inside = 0
    for x in (np.arange(mx) + 0.5) / mx * 1.1 * eta:
        pts = np.stack([np.full_like(v, pi / 2 + x), v, w], axis=-1) * 2 / pi
        inside += np.count_nonzero(abs(phase_sum(pts)) < eps)
    volume = 8 * inside * (1.1 * eta / mx) * (box / my) ** 2
    formula = 2 * pi * (math.log(2 * box**2 / eta) + 0.5)
    box_rows.append((eps, volume / eta**2, formula))
    # tolerance: neglected terms of relative order box^2 and the finite grid
    assert abs(volume / eta**2 / formula - 1) < 0.03


# ---- exact density of |f|: planar walk of four unit steps ----
def exact_density(r):
    def inner(nu):
        c = math.cos(nu)
        mu_max = math.acosh(4 / r - c)

        def integrand(h):
            mu = mu_max - h * h
            gap1 = r * math.sinh((mu_max + mu) / 2) * math.sinh(h * h / 2)
            gap2 = gap1 + r * c
            return 2 * h / math.sqrt(gap1 * (4 - gap1) * gap2 * (4 - gap2))
        return quad(integrand, 0, math.sqrt(mu_max), epsabs=1e-9,
                    epsrel=1e-9, limit=200)[0]
    total = quad(inner, 0, pi / 2, epsabs=1e-7, epsrel=1e-7, limit=200)[0]
    return 2 * pi * r * 4 * total / pi**4


def dos_formula(eps):
    return 3 / (4 * pi**2) * eps * math.log(8 / eps)


dos_rows = []
for eps in (0.01, 0.03, 0.1, 0.3):
    exact = exact_density(eps) / 2
    approx = dos_formula(eps)
    assert abs(approx / exact - 1) < eps**2 + 1e-5
    dos_rows.append((eps, exact, approx, approx / exact - 1))

# ---- stratified sampling of the zone, directly from the band energies ----
n = 240
ii, jj = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
low = shell = 0
for k in range(n):
    f = (1 + np.exp(2j * pi * (ii + rng.random((n, n))) / n)
         + np.exp(2j * pi * (jj + rng.random((n, n))) / n)
         + np.exp(2j * pi * (k + rng.random((n, n))) / n))
    size = abs(f)
    low += np.count_nonzero(size < 0.1)
    shell += np.count_nonzero(abs(size - 1) < 0.05)
low_fraction = low / n**3
low_formula = 3 / (4 * pi**2) * 0.1**2 * (math.log(80) + 0.5)
assert abs(low_fraction / low_formula - 1) < 0.02
shell_dos = shell / n**3 / 0.1 / 2
exact_one = exact_density(1.0) / 2
assert abs(shell_dos / exact_one - 1) < 0.01

# ---- output ----
print("Energies in t, wave vectors in 2 pi/a, DOS per atom and spin in 1/t")
print(f"X-W lines tested: {n_lines}")
print(f"largest |E| on them: {worst:.1e} t")
print(f"zeros found from random starts: {n_found} of 60")
print(f"largest distance of these from an X-W line: {far:.1e} (2 pi/a)")
print(f"second-neighbour hopping t2: {t2_example:.2f} t")
print(f"band energy at the last W with t2: {shifted[0]:.4f}, {shifted[1]:.4f} t")
print("Transverse speeds at (1,0,s), units t a:")
for s, v1, v2 in speeds:
    print(f"  s = {s:.2f}: along x {v1:.4f}, along y {v2:.4f}")
print(f"Tube between z = pi/8 and 3pi/8, volume/eta^2, formula: {tube_formula:.4f}")
for eps, value in tube_counts:
    print(f"  |E| < {eps:.2f} t: counted {value:.4f}")
print(f"Box around X, half-side L = {box:.1f}, volume/eta^2:")
for eps, value, formula in box_rows:
    print(f"  |E| < {eps:.2f} t: counted {value:.3f}, formula {formula:.3f}")
print("Density of states near zero:")
for eps, exact, approx, err in dos_rows:
    print(f"  |E| = {eps:.2f} t: exact integral {exact:.6f}, formula {approx:.6f} 1/t")
    print(f"    relative error {err:+.1e}, exact g/|E| = {exact / eps:.4f} 1/t^2")
print(f"prefactor 3/(4 pi^2): {3 / (4 * pi**2):.6f}")
print("States per atom and spin with |E| < 0.1 t:")
print(f"  zone sampling {low_fraction:.6f}, formula {low_formula:.6f}")
print("Check of the exact integral at |E| = 1 t:")
print(f"  integral {exact_one:.4f}, zone sampling {shell_dos:.4f} 1/t")
print("all good")
```

Printed output:

```
Energies in t, wave vectors in 2 pi/a, DOS per atom and spin in 1/t
X-W lines tested: 24
largest |E| on them: 7.2e-16 t
zeros found from random starts: 60 of 60
largest distance of these from an X-W line: 5.3e-11 (2 pi/a)
second-neighbour hopping t2: 0.10 t
band energy at the last W with t2: 0.4000, 0.4000 t
Transverse speeds at (1,0,s), units t a:
  s = 0.00: along x 1.0000, along y 0.0000
  s = 0.25: along x 0.9239, along y 0.3827
  s = 0.50: along x 0.7071, along y 0.7071
Tube between z = pi/8 and 3pi/8, volume/eta^2, formula: 5.5378
  |E| < 0.02 t: counted 5.5340
  |E| < 0.10 t: counted 5.5384
Box around X, half-side L = 0.2, volume/eta^2:
  |E| < 0.02 t: counted 20.705, formula 20.562
  |E| < 0.08 t: counted 11.989, formula 11.852
Density of states near zero:
  |E| = 0.01 t: exact integral 0.005080, formula 0.005080 1/t
    relative error -5.5e-06, exact g/|E| = 0.5080 1/t^2
  |E| = 0.03 t: exact integral 0.012735, formula 0.012735 1/t
    relative error -4.9e-05, exact g/|E| = 0.4245 1/t^2
  |E| = 0.10 t: exact integral 0.033317, formula 0.033299 1/t
    relative error -5.2e-04, exact g/|E| = 0.3332 1/t^2
  |E| = 0.30 t: exact integral 0.075181, formula 0.074853 1/t
    relative error -4.4e-03, exact g/|E| = 0.2506 1/t^2
prefactor 3/(4 pi^2): 0.075991
States per atom and spin with |E| < 0.1 t:
  zone sampling 0.003713, formula 0.003710
Check of the exact integral at |E| = 1 t:
  integral 0.1650, zone sampling 0.1650 1/t
all good
```
